\section{Maximum probe current at a given spot size}

An electron-beam writer focuses an image of its source onto the resist. A wider beam cone collects more current, but it also enlarges the aberration discs, which leaves less of a fixed spot diameter for the source image. One cone angle therefore gives the largest current. The problems below derive that angle and that current, first for spherical aberration, then for chromatic aberration, then for both together with diffraction. The last problem applies the result to a 100 kV Schottky writer with a 5 nm spot.

\subsection{Conventions}

\begin{itemize}
\item All spot and disc sizes are diameters. The total spot is $d$, the source image is $d_g$, and the discs from spherical aberration, chromatic aberration and diffraction are $d_s$, $d_c$ and $d_d$.
\item $\alpha$ is the half-angle of the beam cone at the target. It is small, so that $\sin\alpha\approx\alpha$ and the cone has solid angle $\pi\alpha^2$.
\item Discs add in quadrature: $d^2=d_g^2+d_s^2+d_c^2+d_d^2$. Each problem names the discs it keeps.
\item $B$ is the brightness at the target, the current per area and per solid angle. It is taken as constant over the source image and over the cone. The steradian counts as a pure number.
\item $e$ and $m$ are the elementary charge and the electron mass, $U$ is the accelerating voltage, $E=eU$ is the kinetic energy, and $\Delta E$ is the full width of the energy spread.
\item The fields are static and the electrons do not interact with each other. The magnification between source and target is adjustable, so $d_g$ and $\alpha$ can be chosen independently.
\end{itemize}

\subsection{Problem 1: Current from brightness}

Find the current $I$ in a source image of diameter $d_g$ that is illuminated by a cone of half-angle $\alpha$.

\paragraph{Solution.} A ring of the image between radii $r$ and $r+dr$ has area $2\pi r\,dr$. The directions between angles $\theta$ and $\theta+d\theta$ fill the solid angle $2\pi\theta\,d\theta$. With constant $B$,
\begin{equation}
I=B\int_0^{d_g/2}2\pi r\,dr\int_0^{\alpha}2\pi\theta\,d\theta
=\frac{\pi^2}{4}\,B\,d_g^2\,\alpha^2 .
\label{eq:current}
\end{equation}
The first integral is the image area $\pi d_g^2/4$, and the second is the solid angle $\pi\alpha^2$. Without aberrations the current at fixed $d_g$ would grow as $\alpha^2$. The limit on the current must come from the way $d_g$ shrinks when $\alpha$ grows.

\subsection{Problem 2: Brightness and momentum at high voltage}

(a) Show that $B/p^2$ is conserved along the column, where $p$ is the electron momentum. (b) Express $p^2$ through $U$. (c) Find the factor $\kappa$ that links a small relative change of energy to the relative change of $p^2$.

\paragraph{Solution.} (a) Let $F$ be the density of electrons in phase space. The current through an area $dA$ from a momentum cell is $dI=e\,F\,v\,dA\,dp_x\,dp_y\,dp_z$ for small angles to the axis $z$. Along the axis $v\,dp_z=dE$, and the transverse cell is $dp_x\,dp_y=p^{2}\,d\Omega$. Hence
\begin{equation}
B=\frac{dI}{dA\,d\Omega}=e\,p^2\int F\,dE .
\end{equation}
By Liouville's theorem $F$ is constant along a trajectory, and static fields shift all energies at one place by the same amount. The integral is therefore conserved, and so is $B/p^2$.

(b) The relativistic energy relation gives $p^2c^2=E(E+2mc^2)$. Define the voltage $V^*=p^2/(2me)$. Then
\begin{equation}
V^*=U\left(1+\frac{eU}{2mc^2}\right),\qquad B=B_r V^* .
\label{eq:vstar}
\end{equation}
The second relation defines the reduced brightness $B_r$. By part (a) it has the same value at the source and at the target.

(c) The logarithmic derivative of $E(E+2mc^2)$ is
\begin{equation}
\kappa=\frac{E}{p^2}\frac{d(p^2)}{dE}=\frac{1+E/(mc^2)}{1+E/(2mc^2)}
=1+\frac{E}{E+2mc^2} .
\label{eq:kappa}
\end{equation}
The last form shows that $\kappa$ rises from 1 at low energy towards twice this value at high energy. At 100 kV the values are $V^*=$ 109.8 kV and $\kappa=$ 1.089.

\subsection{Problem 3: The disc of spherical aberration}

A ray that arrives at angle $\theta$ crosses the axis at a distance $C_s\theta^2$ in front of the paraxial focus, where $C_s$ is the coefficient of spherical aberration referred to the target. Find the smallest disc that contains all rays with $0\le\theta\le\alpha$, and the plane in which it lies.

\paragraph{Solution.} Place the target a distance $\zeta$ in front of the paraxial focus. The signed distance of the ray from the axis is
\begin{equation}
\rho(\theta)=\left(C_s\theta^2-\zeta\right)\theta .
\end{equation}
Compare the marginal ray with the ray at half its angle. The unknown $\zeta$ cancels in the combination
\begin{equation}
\rho(\alpha)-2\rho(\alpha/2)=\tfrac34\,C_s\alpha^3 .
\end{equation}
If every ray lies within a radius $R$, the left side is at most $3R$. Therefore $R\ge C_s\alpha^3/4$ in every plane.

The plane $\zeta=\tfrac34C_s\alpha^2$ reaches this bound. There the marginal ray has $\rho(\alpha)=C_s\alpha^3/4$. Inside the cone, $\rho$ has its extremum where $3C_s\theta^2=\zeta$, which is at $\theta=\alpha/2$, and its value there is $-C_s\alpha^3/4$. No ray lies farther out, so the smallest disc has the diameter
\begin{equation}
d_s=\tfrac12\,C_s\alpha^3 .
\label{eq:ds}
\end{equation}
This is the disc of least confusion. In the paraxial focal plane, $\zeta=0$, the marginal ray lies at $C_s\alpha^3$, so the disc there is four times as wide.

\subsection{Problem 4: The disc of chromatic aberration}

The lens is magnetic, so the shape of a trajectory depends on the energy through $p$. Define the chromatic coefficient $C_c$ by the focal shift $\delta z=C_c\,\delta(p^2)/p^2$, to first order. Find the disc diameter for energies between $E-\Delta E/2$ and $E+\Delta E/2$ when the target lies at the focus of the central energy.

\paragraph{Solution.} By \eqref{eq:kappa} an energy offset $\delta E$ shifts the focus by $\delta z=\kappa C_c\,\delta E/E$. A cone of half-angle $\alpha$ that is focused a distance $|\delta z|$ away from the target covers a disc of radius $\alpha|\delta z|$ on it. The largest offset is $\Delta E/2$, and the diameter is twice the radius:
\begin{equation}
d_c=K\alpha,\qquad K=\kappa\,C_c\,\frac{\Delta E}{E} .
\label{eq:dc}
\end{equation}
At low energy $\kappa\to1$, and the disc becomes $d_c=C_c\alpha\,\Delta E/E$. The length $K$ collects everything about the lens and the source that matters for chromatic blur.

\subsection{Problem 5: The spherical limit}

Keep $d_g$ and $d_s$. For a fixed total spot $d$, find the best half-angle and the largest current. How much current remains if the aperture angle is wrong by one tenth?

\paragraph{Solution.} Quadrature leaves $d_g^2=d^2-C_s^2\alpha^6/4$ for the source image. Insert this in \eqref{eq:current} and write $u=\alpha^2$:
\begin{equation}
I=\frac{\pi^2}{4}B\left(d^2u-\frac{C_s^2u^4}{4}\right),\qquad
\frac{dI}{du}=\frac{\pi^2}{4}B\left(d^2-C_s^2u^3\right).
\end{equation}
The derivative falls steadily with $u$, so its single zero is the maximum. It lies at $u^3=d^2/C_s^2$, which means
\begin{equation}
\alpha_s=\left(\frac{d}{C_s}\right)^{1/3}.
\label{eq:alphas}
\end{equation}
At this angle $d_s=d/2$ and $d_g^2=\tfrac34d^2$. The current is
\begin{equation}
I_s=\frac{3\pi^2}{16}\,B\,d^2\alpha_s^2=\frac{3\pi^2}{16}\,B\,d^{8/3}\,C_s^{-2/3} .
\label{eq:is}
\end{equation}
Doubling the current requires a spot larger by the factor 1.30.

For another angle $\alpha=s\,\alpha_s$ at the same total spot, division by $I_s$ gives
\begin{equation}
\frac{I}{I_s}=\frac{4s^2-s^8}{3} .
\end{equation}
With an angle one tenth too small the current is 93.7\% of the maximum, and with an angle one tenth too large it is 89.9\%. Of these two errors, the oversized angle costs more. At $s=$ 1.26 the aberration disc fills the whole spot and the current vanishes.

\subsection{Problem 6: The chromatic limit}

Keep $d_g$ and $d_c$ instead. Find the best half-angle and the largest current, and the spot size at which the spherical and the chromatic limits are equal.

\paragraph{Solution.} Now $d_g^2=d^2-K^2\alpha^2$, and with $u=\alpha^2$
\begin{equation}
I=\frac{\pi^2}{4}B\left(d^2u-K^2u^2\right).
\end{equation}
This is a downward parabola in $u$ with its top where $K^2u=d^2/2$. Hence
\begin{equation}
\alpha_c=\frac{d}{K\sqrt{2}},\qquad
I_c=\frac{\pi^2}{16}\,\frac{B\,d^4}{K^2}
=\frac{\pi^2}{16}\,\frac{B\,d^4}{\left(\kappa C_c\,\Delta E/E\right)^2} .
\label{eq:ic}
\end{equation}
At the optimum the source image and the chromatic disc are equal, $d_g=d_c=d/\sqrt2$. Doubling the current requires a spot larger by the factor 1.19.

The ratio of the two limits is
\begin{equation}
\frac{I_c}{I_s}=\frac{d^{4/3}C_s^{2/3}}{3K^2}
=\left(\frac{d}{d_\times}\right)^{4/3},\qquad
d_\times=3^{3/4}\,K\sqrt{\frac{K}{C_s}} .
\label{eq:cross}
\end{equation}
For $d<d_\times$ the chromatic limit is the lower one, and for $d>d_\times$ the spherical limit is.

\subsection{Problem 7: Both aberrations together}

Keep $d_g$, $d_s$ and $d_c$. Reduce the search for the best angle to one cubic equation, find the largest current $I_{sc}$, and find how steeply it depends on $d$.

\paragraph{Solution.} The current is $I=(\pi^2/4)B\,f$ with
\begin{equation}
f(u)=d^2u-K^2u^2-\tfrac14C_s^2u^4 .
\end{equation}
Measure $u$ in units of its spherical optimum, $u=\alpha_s^2x$, and define $q=K^2\alpha_s^2/d^2$. The condition $f'(u)=0$ becomes
\begin{equation}
x^3+2qx-1=0 .
\label{eq:cubic}
\end{equation}
The left side increases with $x$. It is negative at $x=0$ and positive at $x=1$, so there is one positive root and it lies between 0 and 1. The best angle $\alpha_{sc}=\alpha_s\sqrt{x}$ is thus smaller than $\alpha_s$. Since $f'$ decreases for $u>0$, this root is the maximum.

In the scaled variable $f=d^2\alpha_s^2\,(x-qx^2-x^4/4)$. At the root, \eqref{eq:cubic} gives $q=(1-x^3)/(2x)$, and the bracket becomes $x(2+x^3)/4$. Comparison with \eqref{eq:is} yields
\begin{equation}
I_{sc}=I_s\,\frac{x\,(2+x^3)}{3} .
\label{eq:isc}
\end{equation}
Because $x<1$, this lies below $I_s$. It also lies below $I_c$, because the spherical disc takes away source image at every angle.

For the dependence on $d$, note that $f'(u)=0$ at the optimum. A small change of $d$ then acts through the explicit term $d^2u$ alone, and
\begin{equation}
n=\frac{d\ln I_{sc}}{d\ln d}=\frac{2d^2u}{f}=\frac{8}{2+x^3} .
\label{eq:slope}
\end{equation}
For $x\to1$ this is the exponent $8/3$ of the spherical limit, and for $x\to0$ it is the exponent 4 of the chromatic limit.

\subsection{Problem 8: Diffraction}

Add the diffraction disc, measured by the first dark ring of a uniformly filled circular aperture. What happens to the best angle and to the largest current?

\paragraph{Solution.} The amplitude at distance $r$ from the axis is proportional to $J_1(v)/v$ with $v=2\pi r\alpha/\lambda$, where $\lambda=h/p$ is the electron wavelength. The first dark ring lies at the first positive zero $j$ of the Bessel function $J_1$, so its diameter is
\begin{equation}
d_d=\frac{a\lambda}{\alpha},\qquad a=\frac{j}{\pi}= \text{1.220} .
\label{eq:dd}
\end{equation}
Quadrature subtracts $d_d^2$ from $d_g^2$, and \eqref{eq:current} multiplies by $\alpha^2$. The angle cancels in the product $\alpha^2d_d^2=a^2\lambda^2$. Diffraction therefore lowers the curve $I(\alpha)$ by the same amount at every angle:
\begin{equation}
I_{\max}=I_{sc}-I_d,\qquad
I_d=\frac{\pi^2}{4}B\,a^2\lambda^2=\frac{\pi^2a^2h^2}{8me}\,B_r .
\label{eq:full}
\end{equation}
The last form uses $\lambda=h/p$, $V^*=p^2/(2me)$ and $B=B_rV^*$. The best angle remains $\alpha_{sc}$, and the lost current depends on the source through $B_r$ but not on the voltage or the lens. The result holds as long as $I_{\max}$ is positive, which is the condition that some source image is left. Since $I_d$ does not depend on $d$, the exponent of the full current is $n\,I_{sc}/I_{\max}$.

\subsection{Problem 9: The Schottky writer}

A model writer runs at 100 kV and must hold a total spot of 5 nm. Its assumed parameters are a reduced brightness $B_r$ of 50 A\,mm$^{-2}$\,sr$^{-1}$\,V$^{-1}$, $C_s=$ 40 mm, $C_c=$ 30 mm and $\Delta E=$ 1 eV. (a) Which aberration sets the lower limit? (b) What are the best angle and the largest current? (c) How is the spot shared among the discs? (d) How long must the beam be on to expose an area of 1 mm$^2$ at an assumed dose of 10 C\,m$^{-2}$?

\paragraph{Solution.} (a) From \eqref{eq:vstar} the brightness at the target is $B=$ 5.49 A\,\textmu m$^{-2}$\,sr$^{-1}$, and from \eqref{eq:dc} the chromatic length is $K=$ 327 nm. The separate limits follow from \eqref{eq:alphas}, \eqref{eq:is} and \eqref{eq:ic}:

\begin{center}
\begin{tabular}{lrr}
Limit & Best half-angle (mrad) & Current (nA) \\
\hline
Spherical & 5.00 & 6.35 \\
Chromatic & 10.8 & 19.8 \\
\end{tabular}
\end{center}

Spherical aberration sets the lower limit. This agrees with \eqref{eq:cross}, which puts the crossover at $d_\times=$ 2.13 nm, below the required spot.

(b) The parameter of the cubic is $q=$ 0.107, and its root is $x=$ 0.929. The best half-angle is therefore $\alpha_{sc}=$ 4.82 mrad. Equation \eqref{eq:isc} gives $I_{sc}=$ 5.51 nA. The wavelength is 3.70 pm, and diffraction takes away $I_d=$ 0.276 nA. What remains is
\begin{equation}
I_{\max}=\text{5.23 nA} .
\end{equation}
The spherical formula \eqref{eq:is} alone would overstate this current by 21.4\%.

(c) At the best angle, \eqref{eq:ds}, \eqref{eq:dc} and \eqref{eq:dd} give the aberration discs, and quadrature gives the source image:

\begin{center}
\begin{tabular}{lr}
Contribution & Diameter (nm) \\
\hline
Source image $d_g$ & 4.08 \\
Spherical disc $d_s$ & 2.24 \\
Chromatic disc $d_c$ & 1.57 \\
Diffraction disc $d_d$ & 0.937 \\
\end{tabular}
\end{center}

The source image takes the largest share. The condenser has to set the magnification so that the image has this diameter, and the aperture has to set the angle of part (b). Inserting $d_g$ and $\alpha_{sc}$ in \eqref{eq:current} returns the current $I_{\max}$.

(d) The charge is dose times exposed area, so the beam-on time is at least
\begin{equation}
t=\frac{\text{dose}\times\text{area}}{I_{\max}}=\text{1910 s} .
\end{equation}
A larger spot shortens this time. The local exponent $n\,I_{sc}/I_{\max}$ is 3.01, so an increase of the spot by one percent raises the largest current by about 3.0 percent, and the beam-on time falls by nearly the same fraction.